# Why a High-Mobility Minority Layer Can Dominate the Hall Signal: verification in Python

```python
"""Weak-field Hall effect of two electron layers conducting in parallel.

Result under test:
    mu_H = (n1 mu1^2 + n2 mu2^2) / (n1 mu1 + n2 mu2)
n1, n2   : sheet densities;  mu1, mu2 : drift mobilities (mu2 > mu1)
G1, G2   : sheet conductances e n mu;  R_H : sheet Hall coefficient
Layer 2 gives most of the Hall signal if n2/n1 > (mu1/mu2)^2, whereas
mu_H is nearer mu2 than mu1 only if n2/n1 > mu1/mu2.
The independent road integrates electron trajectories between collisions.
Internal quantities are in SI units, except the well matrix, which is in eV.
Electrons have charge -e.
"""
from functools import lru_cache
import numpy as np
from scipy.constants import e, hbar, h as planck, k as k_B, m_e, epsilon_0, pi
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

CM2 = 1e-4            # one cm^2 in m^2
PER_CM2 = 1e4         # one cm^-2 in m^-2

# Rough round parameters, regime of MgZnO/ZnO with a defective bottom layer
n1, mu1 = 8e13 * PER_CM2, 40 * CM2
n2, mu2 = 5e12 * PER_CM2, 500 * CM2
temperature = 77.0
mass = 0.28 * m_e
permittivity = 8.5 * epsilon_0
thickness1 = 20e-9
spacer_thickness = 300e-9
spacer_density = 1e15 * 1e6
spacer_mobility = 200 * CM2
bar_width = 1e-3
field_example = 1.0


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# ---------- trajectories: the independent road ----------
@lru_cache(maxsize=None)
def drift_matrix(mobility, B):
    """Mean velocity per electric field, averaged over time since collision."""
    tau = mass * mobility / e
    columns = []
    for Ex, Ey in ((1.0, 0.0), (0.0, 1.0)):
        def motion(s, y):
            vx, vy = y[0], y[1]
            ax = -e / mass * (Ex + vy * B)
            ay = -e / mass * (Ey - vx * B)
            weight = np.exp(-s)
            return [tau * ax, tau * ay, weight * vx, weight * vy]
        run = solve_ivp(motion, (0, 40), [0, 0, 0, 0], method="DOP853",
                        rtol=1e-10, atol=1e-17)
        assert run.success
        columns.append(run.y[2:, -1])
    return np.array(columns).T


def sheet_tensor(density, mobility, B):
    return -e * density * drift_matrix(mobility, B)


def measured(tensor, B):
    """Signed Hall coefficient and sheet resistance at zero net j_y."""
    resistance = np.linalg.inv(tensor)
    return resistance[1, 0] / B, resistance[0, 0]


# ---------- derived formulas ----------
def hall_mobility(na, ma, nb, mb):
    return (na * ma**2 + nb * mb**2) / (na * ma + nb * mb)


def hall_coefficient(B):
    total = n1 + n2
    cross = (mu1 * mu2 * B)**2
    top = n1 * mu1**2 + n2 * mu2**2 + total * cross
    return top / (e * ((n1 * mu1 + n2 * mu2)**2 + total**2 * cross))


def magnetoresistance(B):
    top = n1 * mu1 * n2 * mu2 * (mu1 - mu2)**2 * B**2
    return top / ((n1 * mu1 + n2 * mu2)**2 + ((n1 + n2) * mu1 * mu2 * B)**2)


G1, G2 = e * n1 * mu1, e * n2 * mu2
G = G1 + G2
N = n1 + n2
mu_H = hall_mobility(n1, mu1, n2, mu2)
R_H = mu_H / G
n_H = 1 / (e * R_H)
signal_share = n2 * mu2**2 / (n1 * mu1**2 + n2 * mu2**2)
threshold_signal = (mu1 / mu2)**2
threshold_midpoint = mu1 / mu2

# ---------- weak-field tests ----------
weak = 0.01
layer1, layer2 = sheet_tensor(n1, mu1, weak), sheet_tensor(n2, mu2, weak)
R_num, Rs_num = measured(layer1 + layer2, weak)
assert R_num < 0
assert close(-R_num, R_H, 1e-5)
assert close(1 / Rs_num, G, 1e-5)
assert close(-R_num / Rs_num, mu_H, 1e-5)

# Doubling a mobility quadruples the transverse current at zero E_y
transverse_ratio = drift_matrix(2 * mu1, weak)[1, 0] / drift_matrix(mu1, weak)[1, 0]
assert close(transverse_ratio, 4, 1e-5)

# Remove the magnetic force from layer 2 only: the Hall signal loses its share
R_off, _ = measured(layer1 + sheet_tensor(n2, mu2, 0.0), weak)
assert close(1 - R_off / R_num, signal_share, 1e-5)


def signal_excess(ratio):
    other = sheet_tensor(ratio * n1, mu2, weak)
    silent = sheet_tensor(ratio * n1, mu2, 0.0)
    full, _ = measured(layer1 + other, weak)
    reduced, _ = measured(layer1 + silent, weak)
    return 1 - reduced / full - 0.5


def midpoint_excess(ratio):
    R, Rs = measured(layer1 + sheet_tensor(ratio * n1, mu2, weak), weak)
    return -R / Rs / (0.5 * (mu1 + mu2)) - 1


assert close(brentq(signal_excess, 1e-5, 1, xtol=1e-12), threshold_signal, 1e-4)
assert close(brentq(midpoint_excess, 1e-5, 1, xtol=1e-12), threshold_midpoint, 1e-4)

# Opposite transverse currents in the two layers
E_vector = np.linalg.inv(layer1 + layer2) @ np.array([1.0, 0.0])
j1y, j2y = (layer1 @ E_vector)[1], (layer2 @ E_vector)[1]
circulation_per_tesla = G1 * G2 * (mu2 - mu1) / G**2
assert close(j2y / weak, circulation_per_tesla, 1e-4)
assert close(j1y, -j2y, 1e-6)

# Missing density
missing = n1 * n2 * (mu1 - mu2)**2 / (n1 * mu1**2 + n2 * mu2**2)
assert close(N - 1 / (e * -R_num), missing, 1e-4)

# ---------- finite field ----------
for B in (1.0, 10.0, 60.0):
    R_B, Rs_B = measured(sheet_tensor(n1, mu1, B) + sheet_tensor(n2, mu2, B), B)
    assert close(-R_B, hall_coefficient(B), 1e-5)
    assert abs(Rs_B * G - 1 - magnetoresistance(B)) < 1e-6
strong = 1000.0
R_strong, _ = measured(sheet_tensor(n1, mu1, strong)
                       + sheet_tensor(n2, mu2, strong), strong)
assert close(-R_strong, 1 / (e * N), 1e-2)
crossover_field = (n1 * mu1 + n2 * mu2) / (N * mu1 * mu2)

# ---------- exchange of current between layers ----------
spacer_conductivity = e * spacer_density * spacer_mobility
exchange = spacer_conductivity / spacer_thickness
transfer_length = 1 / np.sqrt(exchange * (1 / G1 + 1 / G2))


def top_probe_mobility(width):
    ratio = 2 * transfer_length / width
    return mu_H + G1 / G * (mu2 - mu1) * ratio * np.tanh(1 / ratio)


def top_probe_discretized(width, cells=300):
    """Current balance in cells across the bar, for unit B times E_x."""
    step = width / cells
    matrix, source = np.zeros((2 * cells, 2 * cells)), np.zeros(2 * cells)
    for layer, (conductance, mobility) in enumerate(((G1, mu1), (G2, mu2))):
        for i in range(cells):
            row = layer * cells + i
            partner = (1 - layer) * cells + i
            matrix[row, row] += exchange * step
            matrix[row, partner] -= exchange * step
            if i < cells - 1:
                link = conductance / step
                matrix[row, row] += link
                matrix[row, row + 1] -= link
                matrix[row + 1, row + 1] += link
                matrix[row + 1, row] -= link
                source[row] -= conductance * mobility
                source[row + 1] += conductance * mobility
    matrix[0, :] = 0
    matrix[0, 0] = G1 / step
    source[0] = 0
    V = np.linalg.solve(matrix, source)
    return (V[-1] - V[cells] + step * mu2) / width


for multiple in (0.1, 5.0, 20.0):
    width = multiple * transfer_length
    assert close(top_probe_discretized(width), top_probe_mobility(width), 1e-3)
assert close(top_probe_mobility(0.01 * transfer_length), mu2, 1e-3)
mu_top = top_probe_mobility(bar_width)

# ---------- thermal spread of relaxation times in layer 2 ----------
kT = k_B * temperature
fermi_energy2 = pi * hbar**2 * n2 / mass
eta = np.log(np.expm1(fermi_energy2 / kT))     # chemical potential / kT
occupied, _ = quad(lambda x: expit(eta - x), 0, eta + 40, points=[eta])
assert close(occupied * kT * mass / (pi * hbar**2), n2, 1e-7)


def thermal_moment(power):
    return quad(lambda x: x**power * expit(eta - x) * expit(x - eta),
                0, eta + 40, points=[eta])[0]


# Relaxation time proportional to energy; each energy is a parallel channel
hall_factor = thermal_moment(3) * thermal_moment(1) / thermal_moment(2)**2
hall_factor_series = (1 + pi**2 / eta**2) / (1 + pi**2 / (3 * eta**2))**2
assert close(hall_factor, hall_factor_series, 5e-3)  # neglects exp(-eta) terms
mu_H_thermal = (n1 * mu1**2 + hall_factor * n2 * mu2**2) / (n1 * mu1 + n2 * mu2)

# ---------- confinement: triangular well with a hard wall ----------
# A constant field overstates the level gap: the field of the confined electrons
# dies out behind them, so the real well flattens and the second level lies lower
well_field = e * n2 / (2 * permittivity)
energy_scale = (hbar**2 / (2 * mass))**(1 / 3) * (e * well_field)**(2 / 3)
levels = -ai_zeros(2)[0] * energy_scale
subband_gap = levels[1] - levels[0]
mean_depth = 2 * levels[0] / (3 * e * well_field)
points, depth = 1500, 30e-9
dz = depth / (points + 1)
z = dz * np.arange(1, points + 1)
kinetic = hbar**2 / (2 * mass * dz**2)
diagonal = (2 * kinetic + e * well_field * z) / e
values, vectors = eigh_tridiagonal(diagonal, np.full(points - 1, -kinetic / e),
                                   select="i", select_range=(0, 1))
assert close((values[1] - values[0]) * e, subband_gap, 1e-3)
assert close(np.sum(z * vectors[:, 0]**2), mean_depth, 1e-3)

# ---------- spacer conduction and quantum corrections ----------
n3 = spacer_density * spacer_thickness
mu_H_spacer = ((n1 * mu1**2 + n2 * mu2**2 + n3 * spacer_mobility**2)
               / (n1 * mu1 + n2 * mu2 + n3 * spacer_mobility))
kF1 = (3 * pi**2 * n1 / thickness1)**(1 / 3)
kF2 = np.sqrt(2 * pi * n2)
kFl1, kFl2 = hbar * kF1**2 * mu1 / e, hbar * kF2**2 * mu2 / e
assert close(e**2 / planck * kFl2, G2, 1e-8)
mu1_reduced = mu1 * (1 - 1 / kFl1)
mu_H_quantum = hall_mobility(n1, mu1_reduced, n2, mu2)


# ---------- output ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("n1", n1 / PER_CM2, "cm^-2")
show("mu1", mu1 / CM2, "cm2/Vs")
show("n2", n2 / PER_CM2, "cm^-2")
show("mu2", mu2 / CM2, "cm2/Vs")
show("temperature", temperature, "K")
show("layer 2 share of carriers", 100 * n2 / N, "%")
show("layer 2 share of conductance", 100 * G2 / G, "%")
show("layer 2 share of Hall signal", 100 * signal_share, "%")
show("n2/n1", n2 / n1)
show("n2/n1 threshold, half of signal", threshold_signal)
show("n2/n1 threshold, mobility midpoint", threshold_midpoint)
show("G1", G1 * 1e3, "mS")
show("G2", G2 * 1e3, "mS")
show("sheet resistance", 1 / G, "ohm")
show("|R_H| sheet", R_H, "ohm/T")
show("Hall mobility", mu_H / CM2, "cm2/Vs")
show("Hall mobility in SI", mu_H, "m2/Vs")
show("midpoint of mobilities", (mu1 + mu2) / 2 / CM2, "cm2/Vs")
show("density-weighted mobility", G / (e * N) / CM2, "cm2/Vs")
show("apparent density n_H", n_H / PER_CM2, "cm^-2")
show("true total density", N / PER_CM2, "cm^-2")
show("transverse current ratio, mobility doubled", transverse_ratio)
show("signal left, no magnetic force in layer 2", 100 * R_off / R_num, "%")
show("circulating j_y2/j_x at 1 T", circulation_per_tesla * field_example)
for trial in (250, 500, 1000, 2000):
    show(f"Hall mobility if mu2 = {trial} cm2/Vs",
         hall_mobility(n1, mu1, n2, trial * CM2) / CM2, "cm2/Vs")
show("mu2 B at 1 T", mu2 * field_example)
show("change of R_H at 1 T", 100 * (hall_coefficient(field_example) / R_H - 1), "%", 3)
show("magnetoresistance at 1 T", 100 * magnetoresistance(field_example), "%", 3)
show("crossover field", crossover_field, "T", 3)
show("Fermi energy of layer 2", fermi_energy2 / e * 1e3, "meV", 3)
show("thermal energy kT", kT / e * 1e3, "meV", 3)
show("Hall factor of layer 2", hall_factor)
show("Hall mobility with Hall factor", mu_H_thermal / CM2, "cm2/Vs")
show("mass / electron mass", mass / m_e)
show("relative permittivity", permittivity / epsilon_0)
show("mean field in well", well_field / 1e8, "MV/cm", 3)
show("gap to second level, constant field", subband_gap / e * 1e3, "meV", 3)
show("mean depth of confined state", mean_depth * 1e9, "nm", 3)
show("spacer thickness", spacer_thickness * 1e9, "nm")
show("spacer electron density", spacer_density / 1e6, "cm^-3")
show("spacer mobility", spacer_mobility / CM2, "cm2/Vs")
show("Hall mobility with spacer conduction", mu_H_spacer / CM2, "cm2/Vs")
show("transfer length", transfer_length * 1e6, "um", 3)
show("bar width", bar_width * 1e6, "um")
show("Hall mobility, probe on layer 2 only", mu_top / CM2, "cm2/Vs")
show("thickness of layer 1", thickness1 * 1e9, "nm")
show("k_F l of layer 1", kFl1, "", 3)
show("k_F l of layer 2", kFl2, "", 3)
show("mu1 reduced by fraction 1/(k_F l)", mu1_reduced / CM2, "cm2/Vs", 3)
show("Hall mobility with reduced mu1", mu_H_quantum / CM2, "cm2/Vs", 3)
print("all tests passed")
```

Printed output:

```
n1: 8e+13 cm^-2
mu1: 40 cm2/Vs
n2: 5e+12 cm^-2
mu2: 500 cm2/Vs
temperature: 77 K
layer 2 share of carriers: 5.882 %
layer 2 share of conductance: 43.86 %
layer 2 share of Hall signal: 90.71 %
n2/n1: 0.0625
n2/n1 threshold, half of signal: 0.0064
n2/n1 threshold, mobility midpoint: 0.08
G1: 0.5127 mS
G2: 0.4005 mS
sheet resistance: 1095 ohm
|R_H| sheet: 26.47 ohm/T
Hall mobility: 241.8 cm2/Vs
Hall mobility in SI: 0.02418 m2/Vs
midpoint of mobilities: 270 cm2/Vs
density-weighted mobility: 67.06 cm2/Vs
apparent density n_H: 2.358e+13 cm^-2
true total density: 8.5e+13 cm^-2
transverse current ratio, mobility doubled: 4
signal left, no magnetic force in layer 2: 9.289 %
circulating j_y2/j_x at 1 T: 0.01133
Hall mobility if mu2 = 250 cm2/Vs: 98.99 cm2/Vs
Hall mobility if mu2 = 500 cm2/Vs: 241.8 cm2/Vs
Hall mobility if mu2 = 1000 cm2/Vs: 625.4 cm2/Vs
Hall mobility if mu2 = 2000 cm2/Vs: 1525 cm2/Vs
mu2 B at 1 T: 0.05
change of R_H at 1 T: -0.0642 %
magnetoresistance at 1 T: 0.0521 %
crossover field: 33.5 T
Fermi energy of layer 2: 42.7 meV
thermal energy kT: 6.64 meV
Hall factor of layer 2: 1.063
Hall mobility with Hall factor: 255.6 cm2/Vs
mass / electron mass: 0.28
relative permittivity: 8.5
mean field in well: 0.532 MV/cm
gap to second level, constant field: 127 meV
mean depth of confined state: 2.13 nm
spacer thickness: 300 nm
spacer electron density: 1e+15 cm^-3
spacer mobility: 200 cm2/Vs
Hall mobility with spacer conduction: 241.7 cm2/Vs
transfer length: 4.59 um
bar width: 1000 um
Hall mobility, probe on layer 2 only: 244.1 cm2/Vs
thickness of layer 1: 20 nm
k_F l of layer 1: 2.95
k_F l of layer 2: 10.3
mu1 reduced by fraction 1/(k_F l): 26.4 cm2/Vs
Hall mobility with reduced mu1: 283 cm2/Vs
all tests passed
```
